\section*{Body-bias threshold shift of a SiC MOSFET with interface traps}

\section{What symmetry and dimensions allow}

Adding a constant to every energy changes no occupation. The electrons held by interface traps in contact with the channel therefore depend on the surface Fermi position
\begin{equation}
u=E_{Fn}-E_c(0),
\end{equation}
the electron Fermi level measured from the conduction-band edge at the interface, and not on the body bias as such. If threshold is defined by a band bending that grows by the full body bias, $u$ is the same at every bias and no additional interface charge is activated. Such charge appears when threshold is read at a fixed mobile sheet density $N$, which means fixed current if the mobility is constant. Body bias then strengthens the surface field and squeezes the channel, and $u$ must rise to keep $N$.

Dimensions fix how $u$ can depend on the field $F$. Energies are in eV, potentials in V and charges in units of the elementary charge $q$, so that $N/C_{ox}$ stands for $qN/C_{ox}$. A straight potential well $Fz$ with a hard wall and mass $m_z$ across the layer contains one energy scale,
\begin{equation}
\theta=\left(\frac{\hbar^2}{2m_z}\right)^{1/3}F^{2/3}.
\end{equation}
The density of states per area and energy, $g$, supplies the sheet density $g\,kT$. In a non-degenerate channel $N\propto e^{u/kT}$, so
\begin{equation}
u=kT\ln\frac{N}{g\,kT}+kT\,\Phi\!\left(\frac{\theta}{kT}\right)
\label{form}
\end{equation}
with a dimensionless function $\Phi$. At fixed $N$ and $T$ the first term cancels from any difference between two biases. Two derivations now give the threshold shift, one from total potentials and one from small displacements of charge.

\section{First derivation: total potentials}

\subsection{Fermi levels and band bending}

The device is an n-channel transistor on a uniform p body. The source is grounded, the drain bias is small, and the body is at $-V$ with $V=V_{SB}\ge0$. A lower electrostatic potential raises electron energies, so the body Fermi level lies above that of the channel: $E_{Fp}-E_{Fn}=V$. Let $B=E_c-E_{Fp}$ in the neutral body, and let $\psi$ be the downward band bending from there to the interface. Then
\begin{align}
E_c(0)&=E_{Fp}+B-\psi,\\
u&=E_{Fn}-E_{Fp}-B+\psi=-V-B+\psi,\\
\psi&=V+B+u.
\label{psi}
\end{align}
With ionized acceptors of density $N_A$ the neutral hole density is $N_A$, and $B=E_g-kT\ln(N_V/N_A)$, where $E_g$ is the gap and $N_V$ the effective density of states of the valence band.

\subsection{Depletion charge}

Let $\phi$ be the potential measured from the neutral body and $x$ the distance towards the interface. Holes follow $N_Ae^{-\phi/kT}$, and the mobile electrons are neglected beside the acceptors. Poisson's equation is
\begin{equation}
\phi''=\frac{N_A}{\varepsilon}\left(1-e^{-\phi/kT}\right).
\end{equation}
Multiplying by $\phi'$ and integrating from the body, where $\phi=\phi'=0$, to the interface, where $\phi=\psi$ and $\phi'=F$, gives
\begin{equation}
\frac{F^2}{2}=\frac{N_A}{\varepsilon}\left[\psi-kT\left(1-e^{-\psi/kT}\right)\right].
\end{equation}
For $\psi\gg kT$ the exponential drops out. Gauss's law gives the depletion charge (its magnitude) as $Q_d=\varepsilon F$, hence
\begin{equation}
Q_d=\sqrt{2\varepsilon N_A(\psi-kT)}.
\label{qd}
\end{equation}
Trapped charge sits at the interface, outside the semiconductor, and does not enter this relation between $F$ and $\psi$.

\subsection{Gate voltage}

The gate-to-body voltage is $V_G+V$, with $V_G$ measured from the source. It is the sum of a constant $V_0$ (work functions and fixed charge), the band bending, and the oxide drop that balances the negative charge below:
\begin{equation}
V_G+V=V_0+\psi+\frac{Q_d+N+N_{it}}{C_{ox}}.
\end{equation}
Here $N_{it}$ is the number of trapped electrons per area. Whether a trap is neutral when empty or when full changes $V_0$ alone; one more electron adds $-q$ in both cases. Inserting Eq.~(\ref{psi}) at threshold,
\begin{equation}
V_T=V_0+B+u+\frac{Q_d+N+N_{it}(u)}{C_{ox}}.
\label{vt}
\end{equation}
Subtracting the value at $V=0$ (index 0) from that at $V$ (index 1), with $N$ fixed, gives the threshold shift:
\begin{equation}
\Delta V_T=\Delta u+\frac{Q_d(\psi_1)-Q_d(\psi_0)}{C_{ox}}+\frac{N_{it}(u_1)-N_{it}(u_0)}{C_{ox}}.
\label{main}
\end{equation}

\subsection{The Fermi position at fixed density}

Across the layer the envelope $\chi$ obeys
\begin{equation}
-\frac{\hbar^2}{2m_z}\chi''+Fz\chi=E\chi,\qquad \chi(0)=0.
\end{equation}
Put $z=\ell\xi$ with $\ell=(\hbar^2/2m_zF)^{1/3}$. Both $\hbar^2/(2m_z\ell^2)$ and $F\ell$ equal $\theta$, so $\chi''=(\xi-E/\theta)\chi$. The decaying solution is $\mathrm{Ai}(\xi-E/\theta)$, and the wall requires $E_i=a_i\theta$ with $\mathrm{Ai}(-a_i)=0$. Each level carries the constant density of states $g=g_vm_\parallel/\pi\hbar^2$, with $g_v$ valleys, in-plane mass $m_\parallel$ and spin included. For Boltzmann occupation
\begin{equation}
N=g\sum_i\int_{E_i}^{\infty}e^{(u-E)/kT}dE=g\,kT\,e^{u/kT}Z,\qquad Z=\sum_ie^{-a_i\theta/kT}.
\end{equation}
Solving for $u$,
\begin{equation}
u=kT\ln\frac{N}{g\,kT\,Z(F)},
\label{u}
\end{equation}
which is Eq.~(\ref{form}) with $\Phi=-\ln Z$. Equations~(\ref{psi}), (\ref{qd}) and (\ref{u}) together determine $\psi$, $F$ and $u$ at each bias.

For $\theta\ll kT$ many levels contribute. Their large-index form $a_i\simeq(3\pi i/2)^{2/3}$ gives $di/da=\sqrt a/\pi$, and
\begin{equation}
Z\simeq\int_0^\infty\frac{\sqrt a}{\pi}e^{-a\theta/kT}da=\frac{1}{2\sqrt\pi}\left(\frac{kT}{\theta}\right)^{3/2}\propto\frac1F.
\end{equation}
Then $\Delta u=kT\ln(F_1/F_0)$, the classical result for a layer of thickness $kT/F$. For $\theta\gg kT$ the lowest level alone counts, and $\Delta u=a_1(\theta_1-\theta_0)$.

\subsection{Slope}

Differentiating Eq.~(\ref{u}) at fixed $N$,
\begin{equation}
\frac{du}{dF}=-\frac{kT}{Z}\frac{dZ}{dF}=\frac1Z\sum_ie^{-E_i/kT}\frac{dE_i}{dF}=\langle z\rangle .
\label{hf}
\end{equation}
The last step is the Hellmann--Feynman theorem: $F$ enters the Hamiltonian through $Fz$ alone, so $dE_i/dF$ is the mean depth in level $i$. The result is the thermal mean depth of the channel.

Define $W=Q_d/N_A$. Squaring Eq.~(\ref{qd}) and differentiating gives $2Q_d\,dQ_d=2\varepsilon N_A\,d\psi$, so $d\psi=W\,dQ_d/\varepsilon$. Also $du=\langle z\rangle dF=\langle z\rangle dQ_d/\varepsilon$. Equation~(\ref{psi}) then yields
\begin{equation}
dV=d\psi-du=\frac{W-\langle z\rangle}{\varepsilon}\,dQ_d.
\label{dv}
\end{equation}
With $C_{it}=dN_{it}/du$, Eq.~(\ref{vt}) gives
\begin{equation}
dV_T=du+\frac{dQ_d+C_{it}\,du}{C_{ox}}
=\frac{dQ_d}{C_{ox}}\left[1+\frac{\langle z\rangle(C_{ox}+C_{it})}{\varepsilon}\right].
\end{equation}
Dividing by Eq.~(\ref{dv}),
\begin{equation}
\frac{dV_T}{dV_{SB}}=\frac{\varepsilon+\langle z\rangle(C_{ox}+C_{it})}{C_{ox}(W-\langle z\rangle)}.
\label{slope}
\end{equation}
For a channel of zero depth this is $\varepsilon/(C_{ox}W)$, the ratio of depletion to oxide capacitance, whatever the trap density. Traps act through the finite depth of the channel.

\section{Second derivation: displaced charge}

This route uses neither the energy levels nor the integrated Poisson equation. Let $\Omega(u,F)$ be the grand potential per area of independent channel electrons, with energies measured from $E_c(0)$. Since $F$ multiplies the summed depth of the electrons,
\begin{equation}
\frac{\partial\Omega}{\partial u}=-N,\qquad\frac{\partial\Omega}{\partial F}=N\langle z\rangle .
\end{equation}
Equality of the mixed derivatives requires $\partial N/\partial F|_u=-\partial(N\langle z\rangle)/\partial u|_F$. Setting $dN=0$,
\begin{equation}
\left.\frac{du}{dF}\right|_N=-\frac{\partial N/\partial F}{\partial N/\partial u}
=\left.\frac{\partial(N\langle z\rangle)}{\partial N}\right|_F\equiv z^* .
\label{zstar}
\end{equation}
This is the depth at which an added electron would settle on average. In a non-degenerate channel all occupations scale together, $\langle z\rangle$ does not depend on $N$, and $z^*=\langle z\rangle$.

Now change the body bias by $\delta V$ and readjust the gate to restore $N$. The source fixes $E_{Fn}$, so the electrostatic potential at the interface changes by $\delta u=z^*\delta F$. At depth $z$ inside the channel it changes by
\begin{equation}
\delta u-z\,\delta F=(z^*-z)\,\delta F,
\end{equation}
which vanishes at $z=z^*$. In a non-degenerate channel the source therefore pins the potential at the mean depth of the electrons, not at the interface.

Seen from the neutral body, the depletion potential is one fixed curve, and a larger band bending uses a longer piece of it. Lengthening the piece by $\delta W$ at the interface end, where the slope is $F$ and the holes are gone, adds
\begin{equation}
\delta\psi=F\,\delta W,\qquad\delta Q_d=N_A\,\delta W .
\end{equation}
Since $F=Q_d/\varepsilon$, this means $\delta\psi=(Q_d/N_A)\,\delta Q_d/\varepsilon=W\delta Q_d/\varepsilon$. The interface rises by $z^*\delta Q_d/\varepsilon$ relative to the source while the body falls by $\delta V$, so
\begin{equation}
\delta V=\frac{W-z^*}{\varepsilon}\,\delta Q_d .
\end{equation}
The gate must follow the interface potential and supply the field for the new acceptor and trap charge:
\begin{equation}
\delta V_T=\frac{z^*\delta Q_d}{\varepsilon}+\frac{1}{C_{ox}}\left(\delta Q_d+C_{it}\frac{z^*\delta Q_d}{\varepsilon}\right).
\end{equation}
The ratio of the last two equations is Eq.~(\ref{slope}) with $z^*$ for $\langle z\rangle$. Summing the small steps gives $\Delta u$, $\Delta Q_d/C_{ox}$ and $\Delta N_{it}/C_{ox}$, which is Eq.~(\ref{main}), while $\int W\,dQ_d/\varepsilon=\Delta(Q_d^2)/(2\varepsilon N_A)=\Delta\psi$ recovers Eq.~(\ref{qd}) up to its constant.

\section{The activated charge}

Both derivations take traps to follow $E_{Fn}$. With equal capture coefficients for electrons and holes, steady state of a trap at energy $E$ above $E_c(0)$ requires
\begin{equation}
(1-f)(n_s+e_p)=f(e_n+p_s),\qquad f=\frac{n_s+e_p}{n_s+e_p+e_n+p_s}.
\end{equation}
Here $n_s\propto e^{u/kT}$ and $e_n\propto e^{E/kT}$ are electron capture and emission, and $p_s$ and $e_p$ are the same for holes. Reverse bias suppresses $p_s$ by $e^{-V/kT}$. Hole emission rivals $n_s$ only near the valence band, where $e_n$ is negligible and $f=1$ with or without it. What remains is $f=[1+e^{(E-u)/kT}]^{-1}$. For the 10 V case below, the full expression agrees with this over the gap to within the rounding error of the computation. The argument needs a channel. For a depleted surface with $u=-2.2$ eV at 10 V, a trap at $E=-1.9$ eV is filled by hole emission although it lies above $E_{Fn}$; the test there finds the two occupancies more than 0.9 apart. This is the steady state; at 300 K such a deep trap needs more than a century to reach it, even for a cross section of $10^{-14}$ cm$^2$.

For a trap density rising towards the band edge, $D_{it}=D_ee^{E/s}$ with $s>kT$, put $y=(E-u)/kT$ and $\kappa=kT/s$:
\begin{equation}
N_{it}=D_e\,kT\,e^{u/s}I,\qquad I=\int_{-\infty}^{\infty}\frac{e^{\kappa y}}{1+e^y}\,dy .
\end{equation}
Shifting the path by $2\pi i$ multiplies the integral by $e^{2\pi i\kappa}$. The pole enclosed at $y=i\pi$ has residue $-e^{i\pi\kappa}$, so $I(1-e^{2\pi i\kappa})=-2\pi i\,e^{i\pi\kappa}$ and $I=\pi/\sin\pi\kappa$. Therefore
\begin{equation}
N_{it}=D_e\,s\,e^{u/s}\,\frac{\pi\kappa}{\sin\pi\kappa},\qquad C_{it}=\frac{N_{it}}{s}.
\end{equation}

\section{A planar 4H-SiC device}

The parameters are rough typical values: $N_A=10^{17}$ cm$^{-3}$, a 50 nm oxide with $C_{ox}=69.06$ nF/cm$^2$, relative permittivities 10 and 3.9, $m_z=0.33$ and $m_\parallel=0.42$ electron masses and three equivalent valleys (values for the (0001) face), $D_e=10^{13}$ cm$^{-2}$eV$^{-1}$, $s=0.07$ eV and 300 K. Threshold is read at $N=2\times10^9$ cm$^{-2}$. With $E_g=3.23$ eV and $N_V=2.5\times10^{19}$ cm$^{-3}$, $B=3.23-0.02585\ln250=3.087$ eV.

Between 0 and 10 V of body bias the surface field rises from 0.327 to 0.687 MV/cm and $u$ from $-112.7$ to $-37.4$ meV. The trapped density grows by a factor $e^{75.4/70}\approx2.9$, from $1.77$ to $5.19\times10^{11}$ cm$^{-2}$. One electron per cm$^2$ is worth $q/C_{ox}=2.32\times10^{-12}$ V, so the parts of the shift are
\begin{align}
\Delta u&=0.075\ \mathrm{V},\\
\Delta Q_d/C_{ox}&=(3.794-1.805)\times2.32\ \mathrm{V}=4.61\ \mathrm{V},\\
\Delta N_{it}/C_{ox}&=(0.519-0.177)\times2.32\ \mathrm{V}=0.79\ \mathrm{V}.
\end{align}
The total is 5.48 V. With $u$ held at its zero-bias value the shift would be 4.59 V. At 2 and 5 V the totals are 1.43 and 3.14 V, of which traps give 0.16 and 0.39 V. Diagonalizing the channel Hamiltonian on a grid in a straight well, with the field from a numerical solution of Poisson's equation and the traps summed by quadrature, reproduces all three totals within 2 mV.

The classical formula would raise $u$ by 19 meV instead of 75 meV. By Eq.~(\ref{hf}), $du/d\ln F=F\langle z\rangle$, which is $kT=26$ meV for a classical layer. Here it is $0.0327\times2.44$ V $=80$ meV at zero bias and $0.0687\times1.86$ V $=128$ meV at 10 V. Confinement, more than thermal squeezing, activates the traps.

For the slope at 10 V, divide Eq.~(\ref{slope}) above and below by $C_{ox}$. With $\varepsilon/C_{ox}=50\times10/3.9=128.2$ nm, $C_{it}/C_{ox}=17.2$ and $W=379.4$ nm,
\begin{equation}
\frac{dV_T}{dV_{SB}}=\frac{128.2+1.859\times18.2}{379.4-1.9}=0.429 .
\end{equation}
At zero bias it is 0.814. The fall comes from the wider depletion layer, while the trap term in the numerator grows.

The same split gives the size of the transient after a bias step. At threshold $u$ and $F$ do not depend on $N_{it}$. If the traps are frozen just after a step from 0 to 10 V, the threshold first moves by $0.075+4.61=4.69$ V, then drifts up by 0.79 V as they fill with the device held at threshold. After the return step it starts 0.79 V too high. The model gives the size of the drift, not its time course. Traps this close to $E_c$ and in direct contact with the channel are fast: at a mean channel density near $5\times10^{15}$ cm$^{-3}$ the capture time runs from about 1 ns to 0.1 ms for cross sections from $10^{-14}$ to $10^{-19}$ cm$^2$. Slower threshold drift in real devices involves traps inside the oxide, which this model leaves out.

\section{What each derivation assumes}

Both derivations need a uniform body, traps at the interface in steady state with the channel, fixed oxide charge, and $N$ small beside the depletion charge (here $10^{-3}$ of it). Both also use a nearly uniform field across the channel.

The first needs the level spectrum, Boltzmann occupation and the full depletion profile. In return it gives absolute values of $u$ and $Q_d$, without which a trap density that varies with energy cannot be evaluated. The second needs only a mean depth and the local depletion width. It holds for any wall and band structure, as long as the bias enters the channel Hamiltonian through $Fz$ alone, and for a degenerate gas of independent electrons if $z^*$ replaces $\langle z\rangle$. That extension still needs $N$ small beside the depletion charge; in the device above at 300 K degeneracy sets in near $N=10^{13}$ cm$^{-2}$, about five times the zero-bias depletion charge, so it does not apply there. It gives changes, so one operating point must come from elsewhere.

Several neglected effects were sized one at a time as changes of the 5.48 V shift:
\begin{itemize}
\item The bow of the depletion potential across the channel: $-0.002$ V.
\item Penetration of the electron wave into the oxide, for a 2.7 eV barrier and an oxide mass of 0.42: $-0.21$ V to leading order.
\item Image repulsion from the oxide, for the lowest level: $+0.15$ V.
\item Incomplete ionization, for an acceptor 0.20 eV above the valence band with degeneracy 4 (15\% ionized in the neutral body): $+0.03$ V.
\item No trap states above $E_c$: $-0.19$ V.
\item The second conduction band, taken roughly 0.12 eV higher with a normal mass of 0.71: $-0.02$ V.
\item Operation at 450 K, with the gap, trap density and $N$ held fixed: $-0.52$ V; the trap term alone falls from 0.79 to 0.17 V.
\end{itemize}
At 300 K, for the stated device parameters and threshold density, the listed effects thus change the trap term of 0.79 V by no more than a few tenths of a volt.

In discrete power transistors the body is normally tied to the source, so the case treated here belongs to lateral test devices and integrated circuits with a separate body contact. The numbers hold for the (0001) face; on the $(11\bar20)$ and $(1\bar100)$ faces the valleys split, and with the same trap density the trap term is about 0.65 V and the total about 5.26 V. Doping and oxide thickness are in the usual range; interface trap densities vary widely with processing, and the trap term scales with $D_e$. It also depends on the current at which threshold is read: $u$ contains $kT\ln N$, so with the exponential trap tail continued above $E_c$ the trap term grows nearly as $N^{kT/s}$, here by a factor of 2.3 for each tenfold increase of $N$. If the trap states end at $E_c$, this rule fails: the growth weakens as the states fill at both biases, and at large $N$ the trap term falls. Real devices break the assumption of constant mobility. If the mobility at 10 V were 0.7 of its zero-bias value, a fixed-current reading would add 0.18 V to the shift. Potential fluctuations along the interface, slow traps inside the oxide and non-uniform implanted doping are also left out, and their effect was not sized. The semiconductor field of 0.69 MV/cm is well below a rough breakdown field of 3 MV/cm. The oxide field, without fixed charge, is 2.0 MV/cm against roughly 10 MV/cm, and the estimated tunnelling probability per attempt is about $10^{-43}$ for an electron at the band edge. Confinement and thermal energy raise it by many orders of magnitude, which still leaves it negligible. The remaining values at each bias are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
temperature 300 K, kT = 25.85 meV
gap 3.23 eV, N_A = 1.0e+17 cm^-3, N_V = 2.5e+19 cm^-3
relative permittivity: SiC 10.0, oxide 3.9
oxide 50 nm, C_ox = 69.06 nF/cm^2
masses (m_e): normal 0.33, in-plane 0.42; valleys 3
threshold sheet density N = 2.0e+09 cm^-2
trap density at E_c 1.0e+13 /(cm^2 eV), tail s 0.07 eV
body barrier B = 3.0873 eV
2D density of states g = 5.263e+14 /(cm^2 eV)
V_SB = 0 V: psi = 2.9745 V, F = 0.3267 MV/cm
  u = -112.74 meV, W = 180.5 nm, z = 2.441 nm
  depletion 1.805e+12, trapped 1.770e+11 cm^-2
  C_it/C_ox = 5.86, dV_T/dV_SB = 0.8140
V_SB = 2 V: psi = 4.9971 V, F = 0.4242 MV/cm
  u = -90.16 meV, W = 234.4 nm, z = 2.207 nm
  depletion 2.344e+12, trapped 2.443e+11 cm^-2
  C_it/C_ox = 8.10, dV_T/dV_SB = 0.6386
V_SB = 5 V: psi = 8.0211 V, F = 0.5379 MV/cm
  u = -66.15 meV, W = 297.3 nm, z = 2.025 nm
  depletion 2.973e+12, trapped 3.443e+11 cm^-2
  C_it/C_ox = 11.41, dV_T/dV_SB = 0.5193
V_SB = 10 V: psi = 13.0499 V, F = 0.6865 MV/cm
  u = -37.36 meV, W = 379.4 nm, z = 1.859 nm
  depletion 3.794e+12, trapped 5.194e+11 cm^-2
  C_it/C_ox = 17.21, dV_T/dV_SB = 0.4293
shift at 2 V: Fermi 0.0226, depletion 1.2499, traps 0.1563, total 1.4287 V
shift at 5 V: Fermi 0.0466, depletion 2.7082, traps 0.3881, total 3.1430 V
shift at 10 V: Fermi 0.0754, depletion 4.6138, traps 0.7945, total 5.4836 V
textbook shift at 10 V, u held fixed: 4.5883 V
weak-field (classical) rise of u at 10 V: 19.20 meV
largest kinetic minus Fermi occupancy: 2.2e-16
changes of the 10 V shift from neglected effects:
  curved well -0.0021 V
  wave penetration into oxide -0.2129 V
  image repulsion, lowest level +0.1530 V
  incomplete ionization +0.0294 V (fraction 0.152)
  operation at 450 K -0.5181 V
  mobility times 0.7 at 10 V, fixed current +0.1849 V
  no traps above E_c -0.1942 V
mobile/depletion charge at 0 V: 1.11e-03
oxide field at 10 V, no fixed charge: 2.002 MV/cm
log10 oxide tunnelling probability: -42.6
\end{verbatim}
